# Reciprocal-space polaron equations from a linearly coupled density-functional energy

## 1. The decision

To find out whether a hole in a wide-gap oxide traps itself, one can charge a supercell of several hundred atoms, distort it and relax it. One can instead take bands, phonons and electron-phonon matrix elements from the primitive cell and solve for the distortion on a grid of wavevectors. The second route is justified if the energy of the charged, distorted crystal can be written in those ingredients alone. These notes derive that energy and its stationarity conditions, and state what has been dropped.

The derivation uses Hartree atomic units. The crystal has $N$ primitive cells in a periodic supercell, a gap, classical ions, and one excess electron; holes follow in section 6. Displacements $u_a$ are measured from the equilibrium of the neutral crystal, with $a$ standing for cell $p$, atom $\kappa$ and Cartesian direction. Spin is not written.

## 2. Adding a carrier to the functional

Add a fraction $s$ of an electron in a normalized conduction packet $\psi$ with density $\rho=|\psi|^2$, and let the valence density relax by $\delta n$. Let $K$ be the second derivative of the Hartree and exchange-correlation energy with respect to density, and $\chi_0$ the density response of the independent Kohn-Sham electrons. Products imply integration over space.

A potential $\delta v$ produces $\delta n=\chi_0\delta v$. The independent-electron energy cost of $\delta n$ must have gradient $-\delta v=-\chi_0^{-1}\delta n$, so the cost is $-\tfrac12\delta n\,\chi_0^{-1}\delta n$ (on density changes that conserve charge). To second order,

$$E=E_N(u)+s\langle\psi|H(u)|\psi\rangle+\tfrac12s^2\rho K\rho+s\,\delta n K\rho+\tfrac12\delta n(K-\chi_0^{-1})\delta n .$$

Here $E_N(u)$ is the energy and $H(u)$ the Kohn-Sham Hamiltonian of the neutral distorted crystal. Minimizing over $\delta n$ gives $(\chi_0^{-1}-K)\delta n=sK\rho$, or $\delta n=s(1-\chi_0K)^{-1}\chi_0K\rho$. At this minimum the last two terms sum to $\tfrac12s\,\delta nK\rho$. Since $1+(1-\chi_0K)^{-1}\chi_0K=(1-\chi_0K)^{-1}$,

$$E=E_N(u)+s\langle\psi|H(u)|\psi\rangle+\tfrac12s^2\,\rho K(1-\chi_0K)^{-1}\rho .$$

The last term is the carrier's interaction with itself, screened by the valence electrons. A fractional charge is properly a statistical mixture of the neutral crystal and the crystal with one whole extra electron, whose energy is linear in $s$, so for a frontier level this curvature is an error of the approximate functional. We delete it and set $s=1$. For a general packet the deletion is an assumption: the electronic polarization around the carrier is taken to be contained in the band energies, however localized the carrier is.

## 3. Expanding in displacement

The neutral crystal is at equilibrium, so $E_N(u)=E_N(0)+\tfrac12\sum_{ab}u_aC_{ab}u_b$, with $C$ the force constants. In $H(u)$ the ionic potential changes directly, and the valence density it displaces changes the potential again:

$$\partial_aV=\partial_aV_{\rm bare}+K\chi_0\,\partial_aV\quad\Rightarrow\quad\partial_aV=(1-K\chi_0)^{-1}\partial_aV_{\rm bare}.$$

The coupling is therefore the screened one that linear-response phonon calculations deliver.

The packet must stay orthogonal to valence states that themselves change with $u$, so it acquires a valence component $u\eta$. The resulting first-order energy $2u\,{\rm Re}\langle\eta|H_0|\psi\rangle$ vanishes, because $H_0=H(0)$ does not connect valence and conduction spaces. Renormalizing $\psi$ costs order $u^2$. Terms of order $\rho u^2$, which are changes of the force constants caused by the carrier at fixed $\psi$, are dropped. What remains, relative to $E_N(0)$, is

$$F[\psi,u]=\langle\psi|H_0|\psi\rangle+\sum_au_a\langle\psi|\partial_aV|\psi\rangle+\tfrac12\sum_{ab}u_aC_{ab}u_b .\tag{1}$$

These two steps were tested on an eight-site self-consistent model with four spinless valence electrons, Hartree repulsion and local exchange (energies in units of the hopping). The mixed derivative $\partial^2E/\partial s\,\partial u$ from total energies is 0.006866 for a conduction packet; the screened matrix element is 0.006866 and the bare one 0.006593. For filling the lowest empty level, the energy curvature is 0.1091 from finite differences and 0.1092 from the self-interaction formula.

Varying (1) under $\langle\psi|\psi\rangle=1$, with multiplier $\varepsilon$, gives

$$\Big(H_0+\sum_au_a\partial_aV\Big)\psi=\varepsilon\psi,\qquad \sum_bC_{ab}u_b=-\langle\psi|\partial_aV|\psi\rangle .\tag{2}$$

The carrier pushes the ions, and the displaced ions form the well that holds the carrier.

## 4. Bloch and phonon amplitudes

Let $\psi_{n\mathbf k}$ be Bloch states of $H_0$ normalized in the supercell, with energies $\varepsilon_{n\mathbf k}$, and write

$$\psi=\frac1{\sqrt N}\sum_{n\mathbf k}A_{n\mathbf k}\psi_{n\mathbf k},\qquad \frac1N\sum_{n\mathbf k}|A_{n\mathbf k}|^2=1 .$$

The phonon eigenvectors $\mathbf e_{\kappa\nu}(\mathbf q)$ are orthonormal in $\nu$ at each $\mathbf q$ and satisfy $\mathbf e(-\mathbf q)=\mathbf e^*(\mathbf q)$. The displacement is expanded as

$$\mathbf u_{\kappa p}=-\frac2N\sum_{\mathbf q\nu}B^*_{\mathbf q\nu}\frac{\mathbf e_{\kappa\nu}(\mathbf q)}{\sqrt{2M_\kappa\omega_{\mathbf q\nu}}}\,e^{i\mathbf q\cdot\mathbf R_p},\qquad B_{-\mathbf q\nu}=B^*_{\mathbf q\nu}.\tag{3}$$

The second condition makes the terms at $\mathbf q$ and $-\mathbf q$ complex conjugates, so $\mathbf u$ is real. Rigid translations are left out. In the exact problem they carry crystal and carrier together at no cost in energy. The truncated functional (1) keeps this invariance within one band. When several bands mix, the net force $\sum_{\kappa p}\langle\psi|\partial V/\partial\mathbf u_{\kappa p}|\psi\rangle$ need not vanish, and the second equation of (2) is to be read with the translations projected out.

**Matrix elements.** Define the potential modulated by one phonon and its matrix element:

$$\Delta_{\mathbf q\nu}=\sum_{\kappa p}\frac{e^{i\mathbf q\cdot\mathbf R_p}}{\sqrt{2M_\kappa\omega_{\mathbf q\nu}}}\,\mathbf e_{\kappa\nu}(\mathbf q)\cdot\frac{\partial V}{\partial\mathbf u_{\kappa p}},\qquad g_{mn\nu}(\mathbf k,\mathbf q)=\langle\psi_{m\mathbf k+\mathbf q}|\Delta_{\mathbf q\nu}|\psi_{n\mathbf k}\rangle .$$

A lattice translation multiplies $\Delta_{\mathbf q\nu}$ by a phase $e^{i\mathbf q\cdot\mathbf R}$, so it connects $\mathbf k$ to $\mathbf k+\mathbf q$ alone. The potential is real, hence $\Delta_{-\mathbf q\nu}=\Delta^\dagger_{\mathbf q\nu}$ and

$$g_{nm\nu}(\mathbf k+\mathbf q,-\mathbf q)=g^*_{mn\nu}(\mathbf k,\mathbf q).\tag{4}$$

**Elastic energy.** Write (3) as $\mathbf u_{\kappa p}=\sum c_{\mathbf q\nu}M_\kappa^{-1/2}\mathbf e_{\kappa\nu}e^{i\mathbf q\cdot\mathbf R_p}$, with $c_{\mathbf q\nu}=-(2/N)B^*_{\mathbf q\nu}(2\omega_{\mathbf q\nu})^{-1/2}$. Acting with $C$ on one such pattern multiplies it by $M_\kappa\omega^2_{\mathbf q\nu}$. The sum over cells gives $N$ and the eigenvectors are orthonormal, so

$$\tfrac12uCu=\frac N2\sum_{\mathbf q\nu}\omega^2_{\mathbf q\nu}|c_{\mathbf q\nu}|^2=\frac N2\sum_{\mathbf q\nu}\omega_{\mathbf q\nu}^2\,\frac4{N^2}\,\frac{|B_{\mathbf q\nu}|^2}{2\omega_{\mathbf q\nu}}=\frac1N\sum_{\mathbf q\nu}\omega_{\mathbf q\nu}|B_{\mathbf q\nu}|^2 .$$

**Coupling energy.** By (3) the change of potential is $-(2/N)\sum B^*_{\mathbf q\nu}\Delta_{\mathbf q\nu}$. With

$$S_{\mathbf q\nu}=\sum_{mn\mathbf k}A^*_{m\mathbf k+\mathbf q}\,g_{mn\nu}(\mathbf k,\mathbf q)\,A_{n\mathbf k},$$

the functional becomes

$$F=\frac1N\sum_{n\mathbf k}\varepsilon_{n\mathbf k}|A_{n\mathbf k}|^2-\frac2{N^2}\sum_{\mathbf q\nu}B^*_{\mathbf q\nu}S_{\mathbf q\nu}+\frac1N\sum_{\mathbf q\nu}\omega_{\mathbf q\nu}|B_{\mathbf q\nu}|^2 .\tag{5}$$

## 5. The coupled equations

**Lattice.** Relation (4), after relabelling $\mathbf k$, gives $S_{-\mathbf q\nu}=S^*_{\mathbf q\nu}$. Since $B_{\mathbf q\nu}$ and $B_{-\mathbf q\nu}$ are not independent, take their terms together and complete the square:

$$-\frac2{N^2}(B^*S+BS^*)+\frac{2\omega}N|B|^2=\frac{2\omega}N\left|B-\frac S{N\omega}\right|^2-\frac{2|S|^2}{N^3\omega}.$$

The minimum is at $B=S/(N\omega)$. Where $\mathbf q$ and $-\mathbf q$ are equivalent, $B$ and $S$ are real, and minimizing $-2BS/N^2+\omega B^2/N$ gives the same value. Thus

$$B_{\mathbf q\nu}=\frac1{N\omega_{\mathbf q\nu}}\sum_{mn\mathbf k}A^*_{m\mathbf k+\mathbf q}\,g_{mn\nu}(\mathbf k,\mathbf q)\,A_{n\mathbf k}.\tag{6}$$

**Carrier.** Subtract $(\varepsilon/N)(\sum|A|^2-N)$ from (5), differentiate with respect to $A^*_{n\mathbf k}$ and multiply by $N$:

$$(\varepsilon_{n\mathbf k}-\varepsilon)A_{n\mathbf k}=\frac2N\sum_{\mathbf qm\nu}B^*_{\mathbf q\nu}\,g_{nm\nu}(\mathbf k-\mathbf q,\mathbf q)\,A_{m\mathbf k-\mathbf q}.$$

Replace $\mathbf q$ by $-\mathbf q$, then use $B^*_{-\mathbf q\nu}=B_{\mathbf q\nu}$ and (4):

$$(\varepsilon_{n\mathbf k}-\varepsilon)A_{n\mathbf k}=\frac2N\sum_{\mathbf qm\nu}B_{\mathbf q\nu}\,g^*_{mn\nu}(\mathbf k,\mathbf q)\,A_{m\mathbf k+\mathbf q}.\tag{7}$$

**Energy.** By (6), $S=N\omega B$, so the coupling term in (5) is $-(2/N)\sum\omega|B|^2$, minus twice the elastic energy. Measured from an undistorted crystal with the carrier at the band edge $\varepsilon_{\min}$, the formation energy is

$$\Delta E=\frac1N\sum_{n\mathbf k}|A_{n\mathbf k}|^2(\varepsilon_{n\mathbf k}-\varepsilon_{\min})-\frac1N\sum_{\mathbf q\nu}\omega_{\mathbf q\nu}|B_{\mathbf q\nu}|^2 .\tag{8}$$

Multiplying (7) by $A^*_{n\mathbf k}/N$ and summing gives $\varepsilon$ as the mean band energy minus *twice* the lattice sum. Hence $\Delta E=\varepsilon-\varepsilon_{\min}+(1/N)\sum\omega|B|^2$. The polaron level lies deeper than the formation energy because it belongs to ions held in the distorted position.

The equations were tested on a nine-cell ring with two atoms and two orbitals per cell, unequal masses, and coupling to both site energies and hoppings. Direct minimization over atomic positions and the solution of (6) and (7) both give $\Delta E=-0.034326$ Ha. The largest displacement is 0.632 bohr, and the two sets of displacements differ by at most $2\times10^{-9}$ bohr. This confirms the transformation and its factors; it does not show that a real crystal stays harmonic at such a displacement.

## 6. Using the equations

**Iteration.** Start from a localized packet, compute $B$ from (6), take the lowest eigenvector of (7), and repeat. Each half-step minimizes $F$ over one set of variables, so the energy cannot rise. The end point can still depend on the start, and its stability has to be checked.

**Phases.** Changing $\psi_{n\mathbf k}$ by a phase changes $A_{n\mathbf k}$ by the opposite phase and leaves (5) unaltered, provided all matrix elements are computed from one fixed set of Bloch states.

**Holes.** Removing an electron from a valence packet $\phi$ gives $E_N(u)-\langle\phi|H(u)|\phi\rangle$. Equations (6)–(8) then hold with $\varepsilon_{n\mathbf k}\to-\varepsilon_{n\mathbf k}$ and $g\to-g$, and $\varepsilon_{\min}$ becomes minus the valence-band top. In the eight-site model the mixed derivative for a hole packet is 0.049364 from energies and 0.049364 from minus the screened matrix element.

**Delocalized limit.** Put all the weight in one band-edge state. Then $S_{\mathbf q\nu}$ vanishes for $\mathbf q\ne0$, and any optical term at $\mathbf q=0$ contributes $-|g|^2/(N\omega)$, which vanishes for a large crystal if $g$ is finite. So $\Delta E\to0$. Static classical ions give a free carrier no phonon dressing, whereas quantum ions do. This matters below.

**Polar continuum limit.** A charge in a medium of dielectric constant $\epsilon$ has electrostatic energy proportional to $1/\epsilon$. Letting the ions relax changes $\epsilon_\infty$ to $\epsilon_0$, so the lattice sum is $\tfrac12\gamma\iint\rho\rho'/|\mathbf r-\mathbf r'|$ with $\gamma=1/\epsilon_\infty-1/\epsilon_0$. For a trial packet $\psi\propto e^{-r^2/2b^2}$ and band mass $m$,

$$\Delta E(b)=\frac3{4mb^2}-\frac\gamma{\sqrt{2\pi}\,b},\qquad b=\frac{3\sqrt{2\pi}}{2m\gamma},\qquad \Delta E=-\frac{m\gamma^2}{6\pi}.$$

The size $b$ follows from $d\Delta E/db=0$. The continuum picture requires $b$ to be much larger than the atomic spacing.

## 7. A hole on a polar oxide lattice

Take a simple cubic lattice of oxygen-like sites with one hole band and one polar phonon branch. Rough inputs are spacing $a=0.30$ nm, hole mass 3 electron masses, $\epsilon_\infty=3.6$, $\epsilon_0=10$, phonon energy 60 meV and ionic reduced mass 13 u. Then $\gamma=1/3.6-1/10=0.178$, and with $\hbar^2/2m_e=0.0381$ eV nm² the hopping energy is

$$t=\frac{0.0381}{3\times0.30^2}\ \text{eV}=0.141\ \text{eV}.$$

**Is the continuum limit usable?** In atomic units $b=3\sqrt{2\pi}/(2\times3\times0.178)\approx7.0$ bohr, while the spacing is 5.7 bohr. It is not, and (6) and (7) must be solved on the lattice. The continuum formula would give $-3\times0.178^2/(6\pi)$ Ha $\approx-5$ mHa; the lattice solution gives $-21.2$ mHa.

**Coupling.** For one band and one branch whose $g$ depends on $\mathbf q$ alone, (6) gives $B_{\mathbf q}=g_{\mathbf q}\rho_{\mathbf q}/\omega$, where $\rho_{\mathbf q}$ is the Fourier sum of the site weights. The lattice sum is $(1/N)\sum|g_{\mathbf q}|^2|\rho_{\mathbf q}|^2/\omega$. Equating it to the dielectric energy $(\gamma/2N)\sum W_{\mathbf q}|\rho_{\mathbf q}|^2$ fixes $2|g_{\mathbf q}|^2/\omega=\gamma W_{\mathbf q}$. For the Coulomb factor we choose, in atomic units, $W_{\mathbf q}=4\pi/[2a\sum_i(1-\cos q_ia)]$, which tends to $4\pi/(a^3q^2)$ at small $q$. The dielectric constants fix only this limit. The form at short wavelengths is a model choice, and it matters for a hole that sits almost on one site: keeping $4\pi/(a^3q^2)$ throughout the Brillouin zone would change the formation energy found below from $-0.58$ to $-0.30$ eV.

**Supercell size.** The term $\mathbf q=0$ is omitted, which places a neutralizing background around a periodic array of holes. By dimensional scaling, the energy of a point charge with its images and the background is a constant over the supercell side $La$; for a cubic array it is $-\tfrac12\times2.837/(La)$. For a hole that is small compared with the supercell, the lattice sum is too small by $\gamma$ times the magnitude of this, so the raw formation energy is too high by

$$\frac{\gamma}{2}\,\frac{2.837}{La}.$$

For $L=8$, 12 and 16 the raw values are $-0.427$, $-0.477$ and $-0.502$ eV. Corrected, they are $-0.578$, $-0.578$ and $-0.577$ eV. An uncorrected grid of $8^3$ wavevectors would miss a quarter of the binding.

**Result.** Localization costs 0.704 eV and the lattice returns 1.282 eV:

$$\Delta E=0.704-1.282\approx-0.58\ \text{eV}.$$

The level lies at $0.704-2\times1.282\approx-1.86$ eV from the band edge, on the hole-energy scale. The central site holds 96% of the hole. A hole on one site alone would cost the mean band energy $6t=0.85$ eV. Spreading the remaining 4% over six neighbours gives each an amplitude near $\sqrt{0.042/6}=0.084$, and the hopping terms recover $2\times6\times0.141\times0.98\times0.084\approx0.14$ eV, which accounts for the lower cost.

The inputs do not fix where the second kind of ion sits. If the relative displacements are placed on the bonds between sites and directed along them, the largest is 0.016 nm, 5% of the spacing. The softest phonon around the polaron has 57 meV instead of 60 meV and no mode is unstable, so the solution is a local minimum.

## 8. What the classical, harmonic model leaves out

**Quantum ions.** The first electronic excitation in the well, 1.42 eV, is far above the phonon energy, which supports letting the hole follow the ions adiabatically. Phonon softening lowers the trapped state by 3 meV at zero temperature, and its harmonic free energy by about the same at 300 K. The larger effect is on the competitor: second-order perturbation theory lowers the *free* hole by 0.29 eV through phonon dressing, which (8) omits. The trapping depth relative to a dressed free hole is therefore

$$-0.577-0.003+0.291\approx-0.29\ \text{eV},$$

half the formation energy. The coupling is not weak, so this is an estimate. It also depends on the Coulomb factor chosen in section 7: with $4\pi/(a^3q^2)$ throughout the zone, only a few hundredths of an electronvolt would remain.

**Thermal release.** For a dilute gas in equilibrium, the ratio of free to trapped holes is $(mkT/2\pi\hbar^2)^{3/2}a^3e^{-0.289/0.0259}\approx2.5\times10^{-8}$ at 300 K, using the undressed mass for the free hole. An error of 0.06 eV in the depth changes it tenfold.

**Motion.** Moving the ions along a straight path from one polaron site to the next meets a barrier of 0.28 eV, an upper bound on the classical adiabatic barrier of this model. At the top of this path the electronic gap is only about $2t=0.28$ eV, so the adiabatic picture is less secure there than at a site. The hopping energy reduced by the overlap of the displaced phonon ground states is about $2\times10^{-7}$ eV, far below $kT=0.026$ eV, so coherent band motion of the trapped hole is negligible here.

**Field.** At a rough breakdown field of 8 MV/cm along a bond, the potential drops 0.24 eV per site. Half of that, 0.12 eV, acts at the midpoint of a hop, comparable with the barrier. The field also lets the trapped state decay by tunnelling. If the ions stay frozen during the escape, the hole has to regain the full 1.86 eV of the polaron level. The field alone would supply this over 2.3 nm, and the attractive tail $-\gamma/r$ (in atomic units) of the frozen distortion shortens the distance to about 2.2 nm. If the ions relax, the 0.29 eV trapping depth corresponds to only 0.36 nm, about one site spacing, which is too short to define an exit point. The rate is not computed here.

**Relation to β-Ga₂O₃.** The inputs lie in the regime of this power-device oxide, whose upper valence bands are flat and oxygen-derived and in which calculations find holes self-trapped at oxygen, with energies of roughly half an electronvolt. The agreement in size is not a prediction, since the inputs are rough and the short-range form of the coupling was chosen, not calculated. The real crystal is monoclinic, with several oxygen sites, valence bands and polar branches. Another assumption that need not hold there is the single isotropic mass. Doubling the hopping along one axis, all else fixed, moves the formation energy from $-0.58$ to $-0.37$ eV, mainly because the wider band raises the cost of confining the hole to one site from $6t$ to $8t$. An additional, independent local mode acts the other way. If it alone would give a relaxation energy $R$ for a hole wholly on one site, it lowers the energy by at least $0.92R$, where 0.92 is the sum of squared site weights. A design argument that relies on immobile holes thus needs the real bands and matrix elements in (6) and (7), and the phonon dressing of the free hole beside them.

The values for the tests and the main example are in the numerical output below.

## Values computed for the example and the checks

```
DENSITY-FUNCTIONAL TEST (model units, hopping = 1)
electron coupling from energies  0.006866
electron coupling, screened      0.006866
electron coupling, bare          0.006593
hole coupling from energies      0.049364
hole coupling, screened          0.049364
self-interaction curvature, SCF  0.10914
self-interaction, formula        0.10920
CHAIN TEST (atomic units)
formation energy, reciprocal     -0.03432642 Ha
formation energy, direct         -0.03432642 Ha
polaron level, reciprocal        -0.12459377 Ha
polaron level, direct            -0.12459377 Ha
largest displacement             0.63219 bohr
largest displacement mismatch    2.0e-09 bohr
HOLE EXAMPLE: INPUTS (rough)
site spacing                     0.30 nm
hole mass                        3.0 m_e
dielectric constants             3.6, 10.0
phonon energy                    0.060 eV
ion reduced mass                 13.0 u
temperature                      300 K
breakdown field                  8.0 MV/cm
HOLE EXAMPLE: RESULTS
polar factor 1/eps_inf-1/eps_0   0.1778
hopping energy                   0.1411 eV
cubic-array constant             2.83730
L= 8: raw, image-corrected      -0.4266, -0.5780 eV
L=12: raw, image-corrected      -0.4766, -0.5775 eV
L=16: raw, image-corrected      -0.5017, -0.5774 eV
formation energy                 -0.577 eV
formation energy, converted      -21.2 mHa
band-energy cost                 0.704 eV
lattice term, image-corrected    1.282 eV
polaron level from band edge     -1.859 eV
weight on central site           0.958
sum of squared site weights      0.919
largest ion displacement         0.0156 nm
displacement / spacing           0.052
HOLE EXAMPLE: NEGLECTED EFFECTS
first electronic excitation      1.416 eV
softest phonon at polaron        0.0573 eV
zero-point shift                 -0.0027 eV
phonon free-energy shift, 300 K  -0.0033 eV
free-hole phonon dressing        -0.291 eV
trapped minus dressed free hole  -0.289 eV
thermal energy kT                0.0259 eV
free/trapped ratio, 300 K        2.5e-08
hopping barrier, upper bound     0.279 eV
tunnelling matrix element        1.7e-07 eV
formation, one hopping doubled   -0.367 eV
field drop per site spacing      0.240 eV
```
